Bias temperature instability with Gaussian barriers: limits, scaling and crossovers

1. Model and conventions

A constant gate bias is applied at time t = 0 to a transistor whose oxide defects are all neutral. Each defect then captures one charge over a barrier E, by first-order kinetics with the time constant

τ(E) = τ₀ exp(E/kT).

Emission is left out, so the model describes stress without recovery. The prefactor τ₀, the barrier distribution and the full shift A (all defects charged) do not depend on temperature or time. Every defect contributes equally to the threshold shift ΔV, taken as a magnitude.

The barriers have a Gaussian density with mean μ and standard deviation σ. Three functions recur:

φ(z) = exp(−z²/2)/√(2π), the standard Gaussian density;
Φ(z) = the integral of φ from −∞ to z;
h(z) = φ(z)/Φ(z).

Two local slopes characterise the shift:

n = ∂ln ΔV/∂ln t at fixed T, the time exponent;
Ea = −∂ln ΔV/∂(1/kT) at fixed t, the apparent activation energy.

The numerical case is a model 4H-SiC trench MOSFET between 25 and 175 °C. Its parameters are assumed: μ = 1.2 eV, σ = 0.3 eV, τ₀ = 10⁻¹⁰ s and A = 0.5 V. All numbers below belong to this model device.

2. Dimensional analysis

The problem contains seven quantities: ΔV, A, t, τ₀, kT, μ and σ. They carry three independent dimensions: voltage, time and energy. Four dimensionless groups remain:

ΔV/A, t/τ₀, μ/σ, kT/σ.

The kinetics removes one more. A defect is charged at time t with probability 1 − exp(−r), where r = t/τ(E). Define the front energy

E* = kT ln(t/τ₀).

Then r = exp[(E* − E)/kT]. Measuring energies from μ in units of σ gives

ΔV/A = F(z, s), with z = (E* − μ)/σ and s = kT/σ.

Here z says how far the front has moved through the distribution, and s compares the thermal width of the front with the width of the distribution.

3. The sharp front: s → 0 at fixed z

When s tends to zero, 1 − exp(−r) becomes a step: barriers below E* are charged and those above are not. Hence

ΔV = A Φ(z).

In this limit the shift depends on time and temperature through E* alone. Since ∂z/∂ln t = kT/σ,

n = (kT/σ) h(z).

At fixed t, E* equals ln(t/τ₀) divided by 1/kT, so −∂E*/∂(1/kT) = kT E*. Therefore

Ea = (kT/σ) h(z) E* = n kT ln(t/τ₀).

A different energy appears when the shift is held fixed and the time to reach it is plotted against 1/kT. Fixed ΔV means fixed E*, and ln t = ln τ₀ + E*/kT, so that slope is E* = Ea/n. The two energies answer different questions: Ea scales shifts at equal time, and E* scales times at equal shift.

Equal E* at two temperatures also gives the equivalent times:

t₂ = τ₀ (t₁/τ₀)^(T₁/T₂).

4. Small and large z

Start of the distribution (z negative, |z| large). Integration by parts gives Φ(z) = (φ(z)/|z|)(1 − 1/z² + …), hence

n ≈ s (|z| + 1/|z|).

The sharp front was taken first, so this regime requires 1 ≪ |z| ≪ 1/s.

Centre (|z| small). Differentiating h gives h′ = −h(z + h). With h(0) = √(2/π),

n ≈ s √(2/π) [1 − √(2/π) z].

Saturation (z positive and large, with sz still small). Here 1 − Φ ≈ φ/z, hence

n ≈ s φ(z) [1 + φ(z)/z].

The leading laws s|z| and s√(2/π) cross at z = −√(2/π). This puts the crossover from the start to the centre at

t = τ₀ exp[(μ − √(2/π) σ)/kT].

For the model device this time is 1.7 × 10⁶ s at 25 °C and 6.4 s at 175 °C. The front reaches the mean barrier, z = 0, at τ₀ exp(μ/kT), which is 1.9 × 10¹⁰ s and 3100 s respectively. A stress of 1000 s therefore lies on the early side of the first crossover at the lower temperature, and between the two times at the higher one.

5. How large can the apparent activation energy become?

Write m = μ/σ. The sharp-front result is Ea/kT = (m + z) h(z). Hold T fixed and let time run, with E* > 0, so that z > −m. Setting the derivative to zero gives

(m + z)(z + h) = 1.

This has one solution. The mean of a standard Gaussian variable restricted to values below z is −h, so z + h is the distance from that mean to the upper limit and is positive. Its derivative, 1 − h(z + h), is the variance of the restricted variable and is also positive. The left side thus rises steadily from zero at z = −m without bound.

At the solution h = 1/(m + z) − z, and so

Ea,max/kT = 1 − z(m + z).

The product −z(m + z) cannot exceed m²/4, which gives the bound

Ea ≤ kT [1 + μ²/(4σ²)].

For large m the solution approaches z = −m/2, where z + h ≈ 1/|z|. The maximum then approaches the bound, and it occurs when the front is halfway to the mean barrier.

For the model device the maximum is 0.125 eV at 25 °C, and the bound is 0.128 eV. At 175 °C the bound is 0.193 eV, still less than a fifth of μ. A small Ea is thus compatible with a large mean barrier: it reports the relative growth of an integrated distribution.

6. First corrections from the thermal width of the front

The function 1 − exp(−eᵘ) is the cumulative probability of a random variable U with density exp(u − eᵘ). Consequently F is the probability that E + kT U lies below E*, with E and U independent.

The substitution r = eᵘ turns the mean of U into the integral of ln r · e⁻ʳ from 0 to ∞, which is −γ, where γ is Euler's constant. The variance of U is π²/6. The sum E + kT U therefore has mean μ − γkT and variance

S² = σ² + π²(kT)²/6.

Define E₁ = E* + γkT and y = (E₁ − μ)/S. Replacing the sum by a Gaussian variable of the same mean and variance gives

ΔV ≈ A Φ(y).

The first omitted term comes from the third cumulant of kT U and is of order s³ at fixed z. To first order in s, the formula reads Φ(z) + γsφ(z). This is the sharp-front law with τ₀ replaced by

τ₁ = τ₀ exp(−γ).

At first order the shift thus depends on time and temperature through the single variable E₁ = kT ln(t/τ₁). At second order S brings in a separate temperature dependence, and equal E₁ no longer means equal shift.

Differentiating AΦ(y), including the temperature dependence of S, gives

n ≈ (kT/S) h(y),
Ea ≈ n [μ + (E₁ − μ) σ²/S²].

The bracket has a direct meaning. From the original kinetics,

n = ⟨r e⁻ʳ⟩/⟨1 − e⁻ʳ⟩ and Ea/n = ⟨E r e⁻ʳ⟩/⟨r e⁻ʳ⟩,

where ⟨ ⟩ averages over the barriers. The weight r e⁻ʳ selects defects whose time constants are near t. So Ea/n is the mean barrier of the defects that are charging now.

7. Small and large σ

Wide distribution, s ≪ 1. Sections 3 and 6 apply, and Ea/n tends to E* as s → 0 at fixed z.

Narrow distribution, s ≫ 1. Let x = t/τ(μ). Expanding the charging probability about E = μ and averaging over the Gaussian gives

ΔV/A ≈ 1 − e⁻ˣ + x(1 − x)e⁻ˣ/(2s²).

The limit is a single exponential, with n = x/(eˣ − 1) and Ea = nμ. Now Ea/n is the common barrier and no longer follows the front.

The two widths in S are equal at

σ = πkT/√6,

which marks the crossover. It lies at 0.0330 eV for 25 °C and 0.0495 eV for 175 °C. The assumed σ is larger than both, which puts the model device on the wide side.

8. Very early times: the linear regime

The tail law n ≈ s|z| would exceed 1 for z < −1/s. The kinetics forbids this: eʳ ≥ 1 + r implies r e⁻ʳ ≤ 1 − e⁻ʳ, and so n ≤ 1.

At sufficiently early times 1 − e⁻ʳ can be expanded in r. The Gaussian averages of r and r² give

ΔV/A ≈ x exp[1/(2s²)] {1 − (x/2) exp[3/(2s²)]}.

The leading term is linear in time, so n tends to 1. The correction is small when ln x lies well below −3/(2s²), that is, when z lies well below −3/(2s).

The crossover at z = −1/s corresponds to the front energy

E* = μ − σ²/kT.

The same energy maximises the product of the barrier density and the capture rate. It is positive when σ² < μkT. In the model device σ² is larger than μkT throughout the temperature range, so no time after τ₀ reaches this crossover.

The Gaussian also extends formally to negative barriers. For the assumed parameters the fraction of its area there is 3.2 × 10⁻⁵.

9. Small and large temperature at fixed time

Let L = ln(t/τ₀), with t > τ₀. The front energy kTL grows in proportion to temperature.

For kT ≪ σ/L the front has barely entered the distribution, and z is close to −m. Then

n ≈ (kT/σ) h(−m) {1 − [h(−m) − m] kTL/σ},
Ea ≈ (kT)² L h(−m)/σ.

The exponent vanishes in proportion to T and the apparent activation energy in proportion to T². An Arrhenius plot of the shift is therefore curved.

The front reaches the mean barrier at T = μ/(kL). Above this temperature more than half of the defects are charged in the sharp-front limit, and n falls towards saturation.

For 1000 s these two scales are 116 K and 465 K. The range from 25 to 175 °C lies between them, so neither limit replaces the full function h.

10. Numbers for the model device

The stress time is 1000 s. "Sharp" uses section 3, and "corrected" uses section 6.

T (°C) | z | n sharp | n corrected | Ea sharp (eV) | Ea corrected (eV) | ΔV corrected (mV)
25 | −1.44 | 0.161 | 0.156 | 0.124 | 0.123 | 42.0
100 | −0.792 | 0.146 | 0.139 | 0.140 | 0.137 | 117
175 | −0.147 | 0.115 | 0.107 | 0.133 | 0.126 | 236

The exponent falls from the first row to the last, although kT rises. The prefactor kT/S grows, but h(y) falls by a larger factor as the front moves towards the mean barrier.

At 25 °C the corrected energy for scaling times, Ea/n, is 0.789 eV, while the energy for scaling shifts is 0.123 eV. Using the second in place of the first would understate the temperature acceleration of time.

11. Extrapolation in time

At fixed temperature the corrected exponent obeys

∂ln n/∂ln t = −(kT/S)[y + h(y)].

The bracket is positive by the argument of section 5, so n decreases steadily. On a log-log plot the curve lies below its tangent, and a power law fitted to the local slope overestimates the later shift.

At 25 °C and 1000 s the relative decrease of n per decade of time is 9.0 percent, from the local slope. Extending the tangent to 10⁸ s predicts 254 mV. The corrected Gaussian map gives 173 mV. The tangent is too high by a factor of 1.47.

12. Equivalent stress at another temperature

Which time at 175 °C reproduces the shift after 10⁸ s at 25 °C? Three levels of the theory give:

sharp front, with τ₀: 94.5 s;
first-order correction, with τ₁: 77.9 s;
equal y, including the change of S: 76.1 s.

For the last line, y is computed at the first temperature. Then E₁ = μ + yS is evaluated with S at the second temperature, and t = τ₁ exp(E₁/kT).

The sharp-front rule also shows the influence of the prefactor:

∂ln t₂/∂ln τ₀ = 1 − T₁/T₂.

For this pair of temperatures, a tenfold increase of τ₀ at fixed t₁ multiplies t₂ by 2.16. The sensitivity vanishes when the temperatures coincide and approaches one when T₂ ≫ T₁.

13. Reading parameters from slopes

Suppose n and Ea are known at the same time and temperature, and s is small. To first order in s, Ea/n = kT ln(t/τ₁). Therefore

τ₁ ≈ t exp[−Ea/(n kT)].

Applied to the corrected values at 25 °C, this returns 4.63 × 10⁻¹¹ s, while the model has τ₁ = 5.61 × 10⁻¹¹ s. The difference comes from the factor σ²/S² in Ea/n, which the first-order inversion omits.

One pair (n, Ea) fixes the front energy but leaves μ and σ undetermined, because n supplies one equation for both. A second exponent at another time supplies a further equation. The ratio of the exponents depends on the curvature of ln Φ, and their size then sets the energy scale.

The order of work follows from the scaling. First compare σ with πkT/√6 to choose between a distribution and a single barrier. Then locate z to find the time regime. Finally, use Ea for shifts at equal time and Ea/n for times at equal shift.